# Lattice trapping of a crack in a loaded chain: comments on the derivation

**The claim.** A chain with neighbour springs $K$ is held to a rigid base by brittle bonds $k$ and pulled by weak loading springs. Its crack has a static state for

$$2\gamma\,e^{-L}<G<2\gamma\,e^{L},\qquad 2\sinh\frac L2=\sqrt{\frac kK}.$$

The range belongs to the limit of vanishing loading stiffness at fixed $G$. The comments below first solve the chain at finite loading stiffness and then take that limit.

**What is the energy?** Site $n$ of an infinite chain has opening $u_n$ above the base. A loading spring $s>0$ joins it to a grip held at displacement $\Delta>0$. The energy is

$$E=\sum_n\left[\frac K2(u_{n+1}-u_n)^2+\tfrac12 s(\Delta-u_n)^2+\varphi(u_n)\right].$$

A brittle linear bond has $\varphi(u)=\tfrac12ku^2$ for $0\le u<u_c$ and $\varphi(u)=\tfrac12ku_c^2$ for $u\ge u_c$. This energy is a function of $u$ alone, so a bond re-forms when its opening falls below $u_c$. The lower end of the trapping range rests on this premise.

Each bond covers an area $A_0$ of the crack plane. Breaking it costs

$$2\gamma A_0=\tfrac12ku_c^2 .$$

The strip's height enters through $s$: a column of $h$ equal springs in series has a stiffness proportional to $1/h$, so a tall strip means small $s$.

**Which energy is $G$?** Let the bonds at $n\le0$ be broken and those at $n\ge1$ intact. Far behind the front, $u=\Delta$ and the springs store nothing. Far ahead, the balance $s(\Delta-u)=ku$ gives $u_\infty=s\Delta/(k+s)$, and the stored energy per site is

$$\tfrac12s(\Delta-u_\infty)^2+\tfrac12ku_\infty^2=\tfrac12\frac{ks}{k+s}\Delta^2 .$$

If the front advances by one site at fixed $\Delta$, the equilibrium profile shifts by one site. One cell of the far-ahead kind is replaced by one of the far-behind kind. The energy released per new crack area is therefore

$$G=\frac{1}{2A_0}\frac{ks}{k+s}\Delta^2. \tag{1}$$

The cost $2\gamma$ is counted separately and is not subtracted from $G$.

**Why do both solutions hold at both tip sites?** Setting the derivatives of $E$ to zero gives

$$K(u_{n+1}-2u_n+u_{n-1})=s(u_n-\Delta)\quad(n\le0),$$

$$K(u_{n+1}-2u_n+u_{n-1})=(k+s)(u_n-u_\infty)\quad(n\ge1).$$

The equation at the broken site 0 contains $u_1$, so the solution behind the front extends to $n=1$. The equation at the intact site 1 contains $u_0$, so the solution ahead extends to $n=0$. The two overlap at sites 0 and 1, which supplies two matching conditions.

Exponential trial solutions, with the growing ones excluded because displacements stay bounded, give

$$u_n=\Delta-P\,a^n\quad(n\le1),\qquad u_n=u_\infty+Q\,b^{-n}\quad(n\ge0).$$

Here $a=e^{\mu}>1$ and $b=e^{\lambda}>1$ obey

$$\frac{(a-1)^2}{a}=4\sinh^2\frac\mu2=\frac sK,\qquad \frac{(b-1)^2}{b}=4\sinh^2\frac\lambda2=\frac{k+s}K. \tag{2}$$

Since $k>0$, $b>a$.

**How are the amplitudes eliminated?** Let $d=u_0-u_1$. The solution behind gives $d=P(a-1)$, and the solution ahead gives $d=Q(b-1)/b$. Equality of the two expressions for $u_0$ requires $\Delta-u_\infty=P+Q$, hence

$$\frac{k\Delta}{k+s}=d\left[\frac1{a-1}+\frac b{b-1}\right]=d\,\frac{ab-1}{(a-1)(b-1)} .$$

Subtracting the two relations in (2) gives

$$\frac kK=b+\frac1b-a-\frac1a=\frac{(b-a)(ab-1)}{ab}.$$

Division by $(k+s)/K=(b-1)^2/b$ yields

$$\frac{k}{k+s}=\frac{(b-a)(ab-1)}{a(b-1)^2},\qquad d=\Delta\,\frac{(b-a)(a-1)}{a(b-1)} .$$

Now $u_0=\Delta-P=\Delta-d/(a-1)$ and $u_1=u_0-d$. The algebra collapses to

$$u_0=\Delta\,\frac{b(a-1)}{a(b-1)},\qquad u_1=\Delta\,\frac{a-1}{b-1},\qquad \frac{u_0}{u_1}=\frac ba=e^{\lambda-\mu}. \tag{3}$$

**Where does $G$ meet the tip openings?** Multiply the two openings in (3) and use (2):

$$\tfrac12k\,u_0u_1=\tfrac12k\Delta^2\,\frac{(a-1)^2/a}{(b-1)^2/b}=\tfrac12\frac{ks}{k+s}\Delta^2=GA_0. \tag{4}$$

A mechanical argument gives the same product. Replace the bond at site 1 by an external force $ku_1$ and reduce this force slowly to zero. The site moves from $u_1$ to $u_0$, because it ends as the last broken site of the shifted profile. The response is linear, so the chain releases $\tfrac12ku_1(u_0-u_1)$. Adding the bond's own $\tfrac12ku_1^2$ gives $\tfrac12ku_0u_1$.

**Why are two inequalities enough?** The assumed bond pattern requires $u_n<u_c$ for every $n\ge1$ and $u_n>u_c$ for every $n\le0$. Since $b>a$, $d$ is positive, and so are $P$ and $Q$. The opening therefore decreases steadily with $n$, and all the conditions reduce to

$$u_1<u_c<u_0 .$$

Equality is excluded. At $u=u_c$ the slope of $\varphi$ drops from $ku_c$ to 0. If the springs pull the site with force $f$, a minimum there would need both $f\ge ku_c$ and $f\le0$, which is impossible.

Under the strict inequalities the state is a local minimum. For small changes $\delta_n$ that leave the bond pattern intact, the energy rises by

$$\tfrac12\sum_n\left[K(\delta_{n+1}-\delta_n)^2+s\delta_n^2\right]+\tfrac12k\sum_{n\ge1}\delta_n^2>0 .$$

**Where do the two exponentials come from?** Combining (3) and (4),

$$\tfrac12ku_1^2=GA_0\,e^{-(\lambda-\mu)},\qquad \tfrac12ku_0^2=GA_0\,e^{\lambda-\mu}.$$

Comparison with $2\gamma A_0=\tfrac12ku_c^2$ turns $u_1<u_c$ into the upper bound and $u_0>u_c$ into the lower one:

$$2\gamma\,e^{-(\lambda-\mu)}<G<2\gamma\,e^{\lambda-\mu}. \tag{5}$$

This holds at every $s>0$. At the upper end the next bond breaks; at the lower end the last broken bond re-forms. If broken bonds could not re-form, the condition on $u_0$ would drop out, and with it the lower bound.

**What does the weak-loading limit do?** Let $s\to0$ at fixed $G$. By (1), $\Delta$ must then grow without bound. By (2), $\mu\to0$ and $\lambda\to L$ with $4\sinh^2(L/2)=k/K$, so (5) becomes

$$\boxed{\,2\gamma\,e^{-L}<G<2\gamma\,e^{L},\qquad 2\sinh\frac L2=\sqrt{\frac kK}\,}$$

The limit is approached from inside. Writing (2) as $2\cosh\mu=2+s/K$ and $2\cosh\lambda=2+(k+s)/K$ and differentiating at fixed $k/K$,

$$\frac{d(\lambda-\mu)}{d(s/K)}=\frac12\left(\frac1{\sinh\lambda}-\frac1{\sinh\mu}\right)<0 .$$

Stiffer loading springs therefore narrow the range. A value of $G$ strictly inside the boxed range has a static state for all sufficiently small $s$; a value at or beyond either end has none for any $s>0$.

**Does this contradict the energy balance $G=2\gamma$?** An advance by one site changes the total energy by $(2\gamma-G)A_0$. For $2\gamma<G<2\gamma e^L$ an advance lowers the energy, yet the present state is still a local minimum at small enough $s$. The crack is held by the barrier between neighbouring minima. The value $2\gamma$ is the geometric mean of the two bounds.

**How does the range close in the continuum limit?** Its width divided by $2\gamma$ is

$$e^L-e^{-L}=4\sinh\frac L2\cosh\frac L2=2\sqrt{\frac kK\left(1+\frac14\,\frac kK\right)} .$$

It vanishes as $k/K\to0$, but in proportion to the square root of the stiffness ratio.

**Numerical illustration.** Consider a model film strip on a rigid base, represented by the stiff-backed chain with $k/K=$ 0.1. Its work of separation is assumed to be $2\gamma=$ 5 J/m². Then $L$, given by

$$\sinh\frac L2=\tfrac12\sqrt{\frac kK},$$

equals 0.315. The table gives the bounds in the weak-loading limit and, from (5), for an assumed loading stiffness $s/K=$ 0.01.

| Loading | Exponent | Lower bound of $G$ (J/m²) | Upper bound of $G$ (J/m²) |
|---|---|---|---|
| $s\to0$ | 0.315 | 3.65 | 6.85 |
| finite $s$ | 0.230 | 3.97 | 6.29 |

In the weak-loading limit the width of the range is 0.640 times $2\gamma$, although the bond stiffness is only 0.1 of the neighbour stiffness.